# Scrubbing Gain in Memory Arrays with Single-Error Correction: verification in Python

```python
"""
Result under test: in a memory whose code corrects one wrong cell per word,
scrubbing at m equal intervals divides the lifetime probability of an
uncorrectable word by nearly m, if that probability is small even without
scrubbing, all cells err independently at the same constant rate, and words
are rewritten only by scrubs, which cure every single error.

Symbols
  n          cells per word            words   words in the array
  X          lifetime exposure of a cell = error rate * lifetime
  m          number of equal intervals, each ended by read-correct-rewrite
  A          n(n-1)X^2/2, leading loss probability of an unscrubbed word
  eps        (2n-1)X/3, first relative correction to A
A wrong cell stays wrong until rewritten. Two wrong cells lose the word.
"""
import numpy as np
from mpmath import mp, mpf
from scipy import constants

mp.dps = 50


def interval_matrix(n, soft, hard=0, miswrite=0, pair_share=0):
    """Write a word, then let it stand for one interval.
    States: 0 clean, 1 one wrong cell, 2 one stuck cell, 3 word lost.
    soft, hard: exposure of one cell to curable and to permanent errors.
    pair_share: two-cell events per single-cell event."""
    soft, hard, w = mpf(soft), mpf(hard), mpf(miswrite)
    pair = n * soft * mpf(pair_share)
    g = mp.zeros(4, 4)
    g[0, 1], g[0, 2], g[0, 3] = n * soft, n * hard, pair
    g[1, 2] = hard                        # the wrong cell itself gets stuck
    g[1, 3] = (n - 1) * (soft + hard) + pair
    g[2, 3] = (n - 1) * (soft + hard) + pair
    for i in range(3):
        g[i, i] = -sum(g[i, j] for j in range(4) if j != i)
    write = mp.zeros(4, 4)
    for i in (0, 1):                      # a single wrong cell is corrected
        write[i, 0] = (1 - w) ** n
        write[i, 1] = n * w * (1 - w) ** (n - 1)
        write[i, 3] = 1 - write[i, 0] - write[i, 1]
    write[2, 2] = (1 - w) ** (n - 1)
    write[2, 3] = 1 - write[2, 2]
    write[3, 3] = 1
    return write * mp.expm(g)


def chain_loss(n, X, m, hard=0, miswrite=0, pair_share=0):
    """Lifetime loss probability of one word, from the Markov chain."""
    step = interval_matrix(n, mpf(X) / m, mpf(hard) / m, miswrite, pair_share)
    return (step ** m)[0, 3]


def word_ok(n, x):
    """Derived probability of at most one wrong cell after exposure x."""
    return n * mp.exp(-(n - 1) * x) - (n - 1) * mp.exp(-n * x)


def array_loss(n, X, m, words):
    """Derived probability of at least one lost word during life."""
    return 1 - word_ok(n, mpf(X) / m) ** (m * words)


def close(a, b, tol):
    return abs(a / b - 1) < tol


# --- closed form against the Markov chain, rare and not rare
for n_t in (8, 39, 72):
    for X_t in ("1e-6", "1e-3", "0.05"):
        for m_t in (1, 5, 120):
            assert close(chain_loss(n_t, mpf(X_t), m_t),
                         array_loss(n_t, mpf(X_t), m_t, 1), mpf("1e-20"))

# --- two-sided bounds for one interval and for the gain of an array
bounds_checked = 0
for n_t in (8, 72):
    for X_t in (mpf("1e-6"), mpf("1e-4"), mpf("5e-3"), mpf("2e-2")):
        A_t = mpf(n_t * (n_t - 1)) / 2 * X_t ** 2
        eps_t = (2 * n_t - 1) * X_t / 3
        loss_1 = chain_loss(n_t, X_t, 1)
        assert A_t * (1 - eps_t) < loss_1 < A_t
        for words_t in (1, 50, 10 ** 5):
            if eps_t >= 1 or words_t * A_t >= 2:
                continue
            for m_t in (2, 7, 120):
                loss_m = chain_loss(n_t, X_t, m_t)
                ratio = ((1 - (1 - loss_1) ** words_t)
                         / (1 - (1 - loss_m) ** words_t))
                low = m_t * (1 - eps_t) * (1 - (words_t - 1) * A_t / 2)
                high = m_t / ((1 - eps_t / m_t)
                              * (1 - words_t * A_t / (2 * m_t)))
                assert low < ratio < high
                bounds_checked += 1
assert bounds_checked > 20

# --- first departure of the one-word gain from m
X_t, m_t = mpf("1e-9"), 6
slope = (1 - chain_loss(72, X_t, 1) / chain_loss(72, X_t, m_t) / m_t) / X_t
assert close(slope, mpf(143) / 3 * (1 - mpf(1) / m_t), 1e-5)

# --- simulation: hits scattered over words, cells and time
rng = np.random.default_rng(7)
sim_words, sim_n, sim_X, sim_m = 4_000_000, 72, 0.006, 4
hits = rng.poisson(sim_words * sim_n * sim_X)
hit_word = rng.integers(0, sim_words, hits)
hit_cell = rng.integers(0, sim_n, hits)
hit_time = rng.random(hits)


def lost_words(m):
    """Words with hits on two different cells inside one interval."""
    slot = hit_word * m + np.floor(hit_time * m).astype(np.int64)
    slot_of_cell = np.unique(slot * sim_n + hit_cell) // sim_n
    repeated = slot_of_cell[1:][slot_of_cell[1:] == slot_of_cell[:-1]]
    return np.unique(repeated // m)


lost_1, lost_m = lost_words(1), lost_words(sim_m)
for lost, m_t in ((lost_1, 1), (lost_m, sim_m)):
    p = float(array_loss(sim_n, sim_X, m_t, 1))
    assert abs(len(lost) / sim_words - p) < 5 * np.sqrt(p / sim_words)
two_hits = np.bincount(hit_word, minlength=sim_words) == 2
pairs = int(two_hits[lost_1].sum())
same_interval = two_hits[lost_m].sum() / pairs
assert abs(same_interval - 1 / sim_m) < 5 * np.sqrt(0.25 / pairs)

# --- worked example: rough regime of an embedded hafnia memory
n, words, X, m, years = 72, 2 ** 20, mpf("1e-6"), 120, 10
hours = years * constants.Julian_year / constants.hour
C = mpf(n * (n - 1)) / 2
A = C * X ** 2
eps = (2 * n - 1) * X / 3
P1, Pm = array_loss(n, X, 1, words), array_loss(n, X, m, words)
gain = P1 / Pm
departure = (eps + words * A / 2) * (1 - mpf(1) / m)
assert abs(gain / m - (1 - departure)) < 1e-5
gain_low = m * (1 - eps) * (1 - (words - 1) * A / 2)
gain_high = m / ((1 - eps / m) * (1 - words * A / (2 * m)))
assert gain_low < gain < gain_high

# many arrays: the unscrubbed probability saturates, the expected number not
arrays = 1024
big1, bigm = (array_loss(n, X, k, words * arrays) for k in (1, m))
number1, numberm = (words * arrays * chain_loss(n, X, k) for k in (1, m))
assert close(number1 / numberm, m, 1e-3) and big1 / bigm < m / 2

# --- neglected effects, chain against leading formulas
ideal1, idealm = chain_loss(n, X, 1), chain_loss(n, X, m)
stuck_share, w, f = mpf("0.01"), mpf("1e-10"), mpf("1e-7")


def stuck_formula(k, share):
    H = share * X
    return C * (X ** 2 / k + H * X * (1 + mpf(1) / k) + H ** 2)


def miswrite_formula(k):
    return k * C * (X / k + w) ** 2


def chain_gain(**effect):
    return chain_loss(n, X, 1, **effect) / chain_loss(n, X, m, **effect)


gain_stuck = chain_gain(hard=stuck_share * X)
gain_write = chain_gain(miswrite=w)
gain_pair = chain_gain(pair_share=f)
for k in (1, m):
    assert close(chain_loss(n, X, k, hard=stuck_share * X),
                 stuck_formula(k, stuck_share), 1e-3)
    assert close(chain_loss(n, X, k, miswrite=w), miswrite_formula(k), 1e-3)
    assert close(chain_loss(n, X, k, pair_share=f),
                 A / k + n * X * f, 1e-3)

# sizes that double the scrubbed loss
b = 1 + mpf(1) / m
stuck_double = (-b + mp.sqrt(b ** 2 + mpf(4) / m)) / 2
write_double = (mp.sqrt(2) - 1) * X / m
pair_double = (n - 1) * X / (2 * m)
for effect in ({"hard": stuck_double * X}, {"miswrite": write_double},
               {"pair_share": pair_double}):
    assert close(chain_loss(n, X, m, **effect), 2 * idealm, 1e-3)

# best number of intervals when every rewrite can go wrong
m_best = int(mp.nint(X / w))
loss_best = chain_loss(n, X, m_best, miswrite=w)
assert close(loss_best, 4 * C * X * w, 1e-3)
assert loss_best < chain_loss(n, X, m_best // 2, miswrite=w)
assert loss_best < chain_loss(n, X, m_best * 2, miswrite=w)

# seasons: six cool and six hot intervals in turn, same total exposure
cool, hot, barrier = 75.0, 85.0, 1.0
kB = constants.k / constants.e
T_cool, T_hot = (constants.zero_Celsius + t for t in (cool, hot))
rate_ratio = np.exp(barrier / kB * (1 / T_cool - 1 / T_hot))
weights = [mpf(rate_ratio) if (i // 6) % 2 else mpf(1) for i in range(m)]
exposures = [X * v / sum(weights) for v in weights]
steps = {x: interval_matrix(n, x) for x in set(exposures)}
life = mp.eye(4)
for x in exposures:
    life = life * steps[x]
gain_season = ideal1 / life[0, 3]
assert close(gain_season, X ** 2 / sum(x ** 2 for x in exposures), 1e-3)

# retention loss with exposure growing as time**beta, reset by rewriting
gain_beta = {}
for beta in (0.5, 0.9, 1.0):
    step = interval_matrix(n, X * mpf(m) ** (-mpf(beta)))
    gain_beta[beta] = ideal1 / (step ** m)[0, 3]
    assert close(gain_beta[beta], mpf(m) ** (2 * beta - 1), 1e-3)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {format(float(value), fmt)} {unit}".rstrip())


show("cells per word n", n)
show("words in array W", words, "", ".0f")
show("lifetime", years, "years")
show("cell exposure over life X", X)
show("cell error rate", X / hours, "per hour")
show("intervals m", m)
show("interval length", hours / 24 / m, "days")
show("cell pairs per word n(n-1)/2", C)
show("A, leading loss of unscrubbed word", A, "", ".5g")
show("eps = (2n-1)X/3", eps)
show("W*A", words * A)
show("word loss in one scrub interval", 1 - word_ok(n, X / m))
show("word loss over life, m = 1", ideal1, "", ".5g")
show("word loss over life, m = 120", idealm, "", ".5g")
for k in (1, 12, 120, 1200):
    p = array_loss(n, X, k, words)
    print(f"array, m = {k}: loss probability {float(p):.5g}, "
          f"gain {float(P1 / p):.6g}")
show("lower bound on gain, m = 120", gain_low, "", ".7g")
show("upper bound on gain, m = 120", gain_high, "", ".7g")
show("first-order relative departure of gain from m", departure)
show("number of arrays in large memory", arrays)
show("large memory, expected lost words, m = 1", number1)
show("large memory, expected lost words, m = 120", numberm)
show("large memory, loss probability, m = 1", big1)
show("large memory, loss probability, m = 120", bigm)
show("large memory, gain in probability", big1 / bigm)
print(f"simulation: {sim_words} words, n = {sim_n}, X = {sim_X}, m = {sim_m}")
show("simulation, lost words without scrub", len(lost_1), "", ".0f")
show("simulation, lost words with scrub", len(lost_m), "", ".0f")
show("simulation, gain", len(lost_1) / len(lost_m))
show("formula, gain for simulated case",
     array_loss(sim_n, sim_X, 1, 1) / array_loss(sim_n, sim_X, sim_m, 1))
show("simulation, two-hit pairs sharing an interval", same_interval)
show("assumed stuck-cell exposure / X", stuck_share)
show("gain with stuck cells", gain_stuck)
show("stuck-cell exposure / X that doubles loss", stuck_double)
show("assumed miswrite probability per cell and write", w)
show("gain with miswrites", gain_write)
show("miswrite probability that doubles loss", write_double)
show("best m with assumed miswrites", m_best, "", ".0f")
show("word loss at best m", loss_best)
show("assumed two-cell events per single-cell event", f)
show("gain with two-cell events", gain_pair)
show("two-cell share that doubles loss", pair_double)
print(f"seasons: {cool:.0f} and {hot:.0f} C, barrier {barrier:.1f} eV")
show("hot/cool error rate ratio", rate_ratio)
show("gain with seasons", gain_season)
for beta, value in gain_beta.items():
    show(f"gain with exposure ~ time^{beta}", value)
show("gain with stuck cells, miswrites and two-cell events together",
     chain_gain(hard=stuck_share * X, miswrite=w, pair_share=f))
print("finished without a failed check")
```

Running it gives:

```
cells per word n: 72
words in array W: 1048576
lifetime: 10 years
cell exposure over life X: 1e-06
cell error rate: 1.141e-11 per hour
intervals m: 120
interval length: 30.44 days
cell pairs per word n(n-1)/2: 2556
A, leading loss of unscrubbed word: 2.556e-09
eps = (2n-1)X/3: 4.767e-05
W*A: 0.00268
word loss in one scrub interval: 1.775e-13
word loss over life, m = 1: 2.5559e-09
word loss over life, m = 120: 2.13e-11
array, m = 1: loss probability 0.0026764, gain 1
array, m = 12: loss probability 0.00022332, gain 11.9847
array, m = 120: loss probability 2.2334e-05, gain 119.835
array, m = 1200: loss probability 2.2335e-06, gain 1198.34
lower bound on gain, m = 120: 119.8335
upper bound on gain, m = 120: 120.0014
first-order relative departure of gain from m: 0.001376
number of arrays in large memory: 1024
large memory, expected lost words, m = 1: 2.744
large memory, expected lost words, m = 120: 0.02287
large memory, loss probability, m = 1: 0.9357
large memory, loss probability, m = 120: 0.02261
large memory, gain in probability: 41.38
simulation: 4000000 words, n = 72, X = 0.006, m = 4
simulation, lost words without scrub: 278272
simulation, lost words with scrub: 85229
simulation, gain: 3.265
formula, gain for simulated case: 3.27
simulation, two-hit pairs sharing an interval: 0.2511
assumed stuck-cell exposure / X: 0.01
gain with stuck cells: 55.09
stuck-cell exposure / X that doubles loss: 0.008198
assumed miswrite probability per cell and write: 1e-10
gain with miswrites: 117.2
miswrite probability that doubles loss: 3.452e-09
best m with assumed miswrites: 10000
word loss at best m: 1.022e-12
assumed two-cell events per single-cell event: 1e-07
gain with two-cell events: 89.93
two-cell share that doubles loss: 2.958e-07
seasons: 75 and 85 C, barrier 1.0 eV
hot/cool error rate ratio: 2.536
gain with seasons: 100.9
gain with exposure ~ time^0.5: 1
gain with exposure ~ time^0.9: 46.06
gain with exposure ~ time^1.0: 120
gain with stuck cells, miswrites and two-cell events together: 47.24
finished without a failed check
```
